\section*{Fast interface traps and channel charge control in a GaN MIS-HEMT}

\section{Problem}

A GaN MIS-HEMT has, from top to bottom, a metal gate, a dielectric, an AlGaN barrier and an electron channel in GaN. Dielectric and barrier are each 20 nm thick with relative permittivity 9. The dielectric-barrier interface carries $10^{13}\ \mathrm{cm^{-2}\,eV^{-1}}$ of electron traps, spread evenly in energy. They are fast: during the gate change they stay in equilibrium with the channel.

Channel charge control is $dn/dV$, where $n$ is the number of channel electrons per area and $V$ is the gate voltage relative to the channel. By what factor do the traps change it?

The layers are laterally uniform and do not leak, and the channel is first taken as an ideal sheet whose potential stays fixed relative to its Fermi level. Atomic units are used in the algebra: $e=\hbar=m_e=4\pi\varepsilon_0=1$. A layer of permittivity $\varepsilon_j$ and thickness $d_j$ then has the capacitance per area
\begin{equation}
C_j=\frac{\varepsilon_j}{4\pi d_j},
\end{equation}
with $j=1$ for the dielectric and $j=2$ for the barrier. Since $e=1$, the trap density $D$ per area and energy is also a capacitance per area; in ordinary units it is $e^2D$.

\section{A tempting solution}

The traps store charge at the interface and exchange it with the channel, so their capacitance $D$ lies in parallel with $C_2$. The dielectric is in series with this pair:
\begin{equation}
C_g=\frac{C_1(C_2+D)}{C_1+C_2+D}.
\label{eq:cg}
\end{equation}
Each layer has $0.3984\ \mathrm{\mu F/cm^2}$ and the traps have $1.602\ \mathrm{\mu F/cm^2}$, so
\[
C_g=\frac{0.3984\,(0.3984+1.602)}{0.3984+0.3984+1.602}\approx0.332\ \mathrm{\mu F/cm^2}.
\]
Without traps the series value is $0.3984/2=0.1992\ \mathrm{\mu F/cm^2}$. The gate now attracts $1.67$ times as many electrons per volt, so the traps appear to improve channel control by two thirds.

\section{The fault}

Equation \eqref{eq:cg} is correct for the gate capacitance. The error lies in the last sentence, which counts every electron attracted by the gate as a channel electron. Many of them sit in traps.

The two branches of the parallel pair see the same potential change, so they share the new electrons in proportion to their capacitances. The channel's share is
\[
\frac{C_2}{C_2+D}=\frac{0.3984}{0.3984+1.602}\approx0.199 .
\]
The factor for the channel is therefore $1.668\times0.199\approx0.332$, a reduction to about one third. The derivation below shows what this result rests on.

\section{The right solution}

\subsection{Filling of the traps}

Let $\varphi$ be the electrostatic potential at the interface relative to the channel. An electron has negative charge, so a trap level with energy $u$ relative to the local bands has total energy $u-\varphi$, up to a constant. With the channel Fermi level as the zero of energy and $f(x)=1/(e^{x/kT}+1)$, the number of trapped electrons per area is
\begin{equation}
N=D\int f(u-\varphi)\,du .
\end{equation}
Differentiation under the integral gives
\begin{equation}
\frac{dN}{d\varphi}=D\int\bigl[-f'(u-\varphi)\bigr]du
=D\,\bigl[f(\text{lowest})-f(\text{highest})\bigr]=D .
\label{eq:fill}
\end{equation}
The last step requires the flat distribution to extend many $kT$ to both sides of the Fermi level, so that the lowest levels are full and the highest empty. The result then does not depend on temperature. Donor-like and acceptor-like traps differ by a fixed charge, which drops out of the derivative.

\subsection{Gauss's law}

The gate charge changes by $C_1(dV-d\varphi)$, because $V-\varphi$ is the voltage across the dielectric. The channel gains $dn=C_2\,d\varphi$ electrons, because $\varphi$ is the voltage across the barrier. Polarisation and other fixed charges set the operating point but do not change. The added positive gate charge must equal the number of added electrons:
\begin{equation}
C_1(dV-d\varphi)=C_2\,d\varphi+D\,d\varphi .
\end{equation}
Collecting the terms in $d\varphi$ gives
\begin{equation}
C_1\,dV=(C_1+C_2+D)\,d\varphi
\quad\Rightarrow\quad
\frac{d\varphi}{dV}=\frac{C_1}{C_1+C_2+D},
\end{equation}
and multiplication by $C_2$ gives
\begin{equation}
\frac{dn}{dV}=\frac{C_1C_2}{C_1+C_2+D}.
\label{eq:control}
\end{equation}
At $D=0$ this is $C_1C_2/(C_1+C_2)$. The ratio of the two is
\begin{equation}
r=\frac{C_1+C_2}{C_1+C_2+D}
=\frac{1}{1+\dfrac{4\pi D}{\varepsilon_1/d_1+\varepsilon_2/d_2}} .
\label{eq:r}
\end{equation}
For equal layers the denominator $\varepsilon_1/d_1+\varepsilon_2/d_2$ is $2\varepsilon/d$, so
\begin{equation}
r=\frac{1}{1+2\pi Dd/\varepsilon}.
\end{equation}

\subsection{Numbers}

In atomic units $d=377.9$ bohr and $D=0.00762\ \mathrm{bohr^{-2}\,hartree^{-1}}$. Hence
\[
\frac{2\pi Dd}{\varepsilon}=\frac{2\pi\times0.00762\times377.9}{9}\approx2.01,
\qquad r\approx\frac{1}{3.01}\approx0.332 .
\]
Control falls from $1.243\times10^{12}$ to $4.13\times10^{11}\ \mathrm{cm^{-2}\,V^{-1}}$, or from $0.199$ to $0.066\ \mathrm{\mu F/cm^2}$. One third is a close rounding. It would be exact in this model for $D=2(C_1+C_2)$, which is $9.947\times10^{12}\ \mathrm{cm^{-2}\,eV^{-1}}$.

\subsection{Limits}

For $D\to0$, $r\to1$. For $D\gg C_1+C_2$, control tends to $C_1C_2/D$ and vanishes, while the gate capacitance \eqref{eq:cg} tends to $C_1$: the traps pin the interface potential and screen the channel. A large measured capacitance is thus no proof of good channel control.

Thinner layers resist the traps better, because their geometric capacitances are larger. With both thicknesses halved to 10 nm and $D$ held fixed, $2\pi Dd/\varepsilon$ falls to about $1.005$ and $r$ rises to about $0.50$.

\section{A finite gate swing}

Let the interface Fermi level move from 0.4 to 0.2 eV below the barrier's conduction-band edge, so that $\varphi$ rises by 0.2 V. The channel gains $C_2\times0.2\ \mathrm{V}$, or $4.97\times10^{11}$ electrons per $\mathrm{cm^2}$, with or without traps. The required gate swings are
\[
0.2\times\frac{0.3984+0.3984}{0.3984}=0.40\ \mathrm{V},
\qquad
0.2\times\frac{0.3984+0.3984+1.602}{0.3984}\approx1.20\ \mathrm{V},
\]
without and with traps. The extra voltage pays for $10^{13}\times0.2=2\times10^{12}$ trapped electrons per $\mathrm{cm^2}$, four times the gain of the channel. The field in the dielectric changes by $(1.204-0.2)\ \mathrm{V}/20\ \mathrm{nm}\approx0.50\ \mathrm{MV/cm}$. This adds to a standing field that is not computed here, so it does not by itself settle the breakdown margin.

\section{When the traps are not fast, or follow the gate}

\subsection{Response time}

Suppose that small changes of $N$ relax with a single time $\tau$:
\begin{equation}
\frac{dN}{dt}=\frac{D\varphi-N}{\tau}.
\end{equation}
For a signal proportional to $e^{i\omega t}$ this becomes $i\omega\tau N=D\varphi-N$, so $N=D\varphi/(1+i\omega\tau)$. The trap capacitance $D$ is replaced by $D/(1+i\omega\tau)$. With $S=C_1+C_2$,
\begin{equation}
r(\omega)=\frac{S}{S+D/(1+i\omega\tau)}
=\frac{S(1+i\omega\tau)}{S+D+i\omega\tau S}
=\frac{r(1+i\omega\tau)}{1+i\omega\tau r},
\end{equation}
where the last step divides numerator and denominator by $S+D$ and uses $r=S/(S+D)$. At low frequency this is $r$; at high frequency it is 1, because frozen traps act as fixed charge.

To estimate $\tau$, take a trap level at the Fermi energy, a depth $\Delta$ below the barrier band edge. Let $\sigma$ be its capture cross-section, $v$ the mean thermal speed and $n_b=N_c e^{-\Delta/kT}$ the density of barrier electrons at the interface, with $\Delta\gg kT$. The occupation $p$ obeys $dp/dt=\sigma v n_b(1-p)-gp$, with $g$ the emission rate. In equilibrium $p=1/2$, which requires $g=\sigma v n_b$. A deviation from $1/2$ therefore decays at the rate $\sigma v n_b+g=2\sigma v n_b$, and
\begin{equation}
\tau=\frac{e^{\Delta/kT}}{2\sigma vN_c}.
\end{equation}
For a level at an energy $x\,kT$ above the Fermi energy, equilibrium requires $g=\sigma v n_b e^{x}$, so its time is $2\tau/(1+e^{x})$: about $1.9\tau$ at $x=-3$ but about $\tau/10$ at $x=3$. A single $\tau$ is therefore an approximation: it gives the low- and high-frequency limits correctly but makes the transition between them too sharp.

With the rough values $\sigma=10^{-15}\ \mathrm{cm^2}$ and an effective mass of $0.2$ electron masses, $v=2.4\times10^7\ \mathrm{cm/s}$ and $N_c=2.2\times10^{18}\ \mathrm{cm^{-3}}$ at 300 K. Then $\tau$ is about $1\times10^{-6}$ s at $\Delta=0.3$ eV, $5\times10^{-5}$ s at 0.4 eV, $0.1$ s at 0.6 eV and $6\times10^5$ s at 1.0 eV. For the traps to follow throughout the gate swing above, in either direction, the swing must therefore be slow compared with $5\times10^{-5}$ s. At 0.3 eV, $|r(\omega)|$ is $0.332$ at 1 kHz but 1 to the digits given at 10 GHz. Heating unfreezes deeper traps: at 0.6 eV and 425 K, with $\sigma$ held fixed, $\tau$ drops to about $6\times10^{-5}$ s.

Electrons must also reach the interface. If they cross a 0.3 eV barrier without scattering, the supply time is about $DkT/(n_bv/4)\approx2\times10^{-9}$ s, short compared with $\tau$ at that depth. Scattering in the barrier lengthens it. Tunnelling at the Fermi energy through a flat 20 nm barrier of this height carries a factor of about $e^{-50}$ and is negligible. A sloping barrier is thinner near its top, where thermally raised electrons can tunnel and add to the supply.

\subsection{Traps tied to the gate}

If the traps exchange electrons with the gate instead, for instance through a leaky dielectric, their filling depends on $\varphi-V$, because the gate Fermi level moves by $-V$. Then $dN=D(d\varphi-dV)$, and Gauss's law reads
\begin{align}
C_1(dV-d\varphi)&=C_2\,d\varphi+D(d\varphi-dV),\\
(C_1+D)\,dV&=(C_1+C_2+D)\,d\varphi,\\
\frac{dn}{dV}&=\frac{C_2(C_1+D)}{C_1+C_2+D}.
\end{align}
This exceeds the trap-free value, since $(C_1+D)(C_1+C_2)-C_1(C_1+C_2+D)=C_2D>0$. Here the factor is $1.67$. It equals the gate-capacitance ratio of the tempting solution because $C_1=C_2$; the physical situation is different. Speed alone therefore does not decide the answer: the reservoir with which the traps exchange electrons matters as well.

\section{A channel of finite capacitance}

In a real channel the Fermi level rises relative to the GaN band edge as electrons are added. If this takes a potential $dn/C_{ch}$, the barrier voltage changes by $d\varphi-dn/C_{ch}$, with $\varphi$ now measured from the channel Fermi level. Then
\begin{equation}
dn=C_2\left(d\varphi-\frac{dn}{C_{ch}}\right)
\quad\Rightarrow\quad
dn=\frac{C_2C_{ch}}{C_2+C_{ch}}\,d\varphi ,
\end{equation}
and this combination replaces $C_2$ throughout. A Schr\"odinger-Poisson calculation with an impenetrable barrier, $8\times10^{12}$ channel electrons and $10^{12}$ buffer charges per $\mathrm{cm^2}$ (both rough) gives $C_{ch}\approx4.2\ \mathrm{\mu F/cm^2}$. The barrier term falls to $0.3984\times4.16/(0.3984+4.16)\approx0.364\ \mathrm{\mu F/cm^2}$, and
\[
r\approx\frac{0.3984+0.364}{0.3984+0.364+1.602}\approx0.322 .
\]
The calculation omits exchange, correlation and penetration into the barrier. It places the Fermi level 0.46 eV above the GaN edge, more than the roughly 0.3 to 0.4 eV band offset estimated for an AlGaN barrier with 25\% aluminium, so the impenetrable wall is a crude assumption and the correction is a size estimate. The operating point also differs from that of the gate swing above. With a polarisation charge of roughly $1.15$ to $1.4\times10^{13}\ \mathrm{cm^{-2}}$ for this alloy, $8\times10^{12}$ channel and $10^{12}$ buffer charges leave a field of $0.5$ to $1$ MV/cm in the barrier, which puts the interface Fermi level about 1 to 2 eV below the barrier edge. Depths of 0.2 to 0.4 eV require a nearly flat barrier, reached only with about $1.0$ to $1.2\times10^{13}$ electrons per $\mathrm{cm^2}$. There electrons penetrate and spill into the barrier, which raises the barrier term and with it $r$. The size of this effect is not computed here, so even the sign of the correction is not settled.

\section{Comparison with real devices}

The thicknesses and permittivity resemble those of an AlGaN/GaN device with an alumina gate dielectric. The trap density is chosen high to make the effect plain; at $10^{12}\ \mathrm{cm^{-2}\,eV^{-1}}$, $r=1/(1+0.201)\approx0.83$. The assumption that the traps follow is easily broken. At 300 K and with $\sigma=10^{-15}\ \mathrm{cm^2}$, they are practically frozen for small signals when the interface Fermi level lies 1 eV below the barrier's band edge, or at 10 GHz with a depth of 0.2 eV or more, and the factor returns to nearly 1. At 425 K the time for 1 eV drops to about 3 s, so such traps follow slow sweeps in a hot device. The reduction to one third requires signals that are slow compared with the trap response: for the same $\sigma$ and 300 K, 100 Hz is slow enough with the interface Fermi level 0.2 to 0.4 eV below the edge, while deeper levels or smaller cross-sections require slower signals; at $\sigma=10^{-17}\ \mathrm{cm^2}$ and 0.4 eV, $\tau$ is $5\times10^{-3}$ s and 100 Hz is too fast. Closer to the edge, free electrons at the interface, with capacitance $C_f$, also screen the channel. Control then falls below one third of the ideal series value, but a trap-free device loses control in the same way, so the factor due to the traps alone, $(S+C_f)/(S+C_f+D)$, rises towards 1. At a depth of 0.2 eV they hardly matter: a one-subband estimate gives them $3.65\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$, about 0.4\% of $D$; a nearly flat barrier holds several subbands, which raises this, but it stays small compared with $D$. The numerical output lists the values used.

\section*{Computed results}
\begin{verbatim}
Thickness of each layer: 20 nm
Relative permittivity of each layer: 9
Trap density: 1e+13 cm^-2 eV^-1
Thickness in atomic units: 377.9 bohr
Trap density in atomic units: 0.00762 bohr^-2 hartree^-1
2 pi D d/eps: 2.011
Capacitance of each layer: 0.3984 uF/cm2
Trap capacitance: 1.602 uF/cm2
Control without traps: 1.243e+12 cm^-2 V^-1
Control with channel-tied traps: 4.13e+11 cm^-2 V^-1
Control without traps, as capacitance: 0.1992 uF/cm2
Control with traps, as capacitance: 0.06617 uF/cm2
Reduction factor r: 0.3322
Trap density for exactly one third: 9.947e+12 cm^-2 eV^-1
Gate capacitance with traps: 0.3323 uF/cm2
Gate capacitance, ratio to trap-free: 1.668
Control ratio if traps follow gate: 1.668
Interface potential change in swing: 0.2 V
Gate swing without traps: 0.4 V
Gate swing with traps: 1.204 V
Channel electrons added in swing: 4.974e+11 cm^-2
Trap electrons added in swing: 2e+12 cm^-2
Dielectric field change in swing: 0.5021 MV/cm
Temperature: 300 K
Effective mass (rough): 0.2 electron masses
Capture cross-section (rough): 1e-15 cm2
Mean thermal speed: 2.406e+07 cm/s
Band density Nc: 2.244e+18 cm^-3
Trap time at depth 0.2 eV, 300 K: 2.12e-08 s
Trap time at depth 0.3 eV, 300 K: 1.01e-06 s
Trap time at depth 0.4 eV, 300 K: 4.86e-05 s
Trap time at depth 0.6 eV, 300 K: 1.11e-01 s
Trap time at depth 1.0 eV, 300 K: 5.83e+05 s
Trap time at depth 0.6 eV, 425 K: 6.01e-05 s
Control ratio at 1e+03 Hz, depth 0.3 eV: 0.3322
Control ratio at 1e+10 Hz, depth 0.3 eV: 1
Supply time over 0.3 eV barrier: 2.1e-09 s
Tunnelling exponent, 0.3 eV by 20 nm: 50.2
Free-electron term at depth 0.2 eV: 3.65e+10 cm^-2 eV^-1
Channel density (rough): 8e+12 cm^-2
Buffer charge density (rough): 1e+12 cm^-2
Channel Fermi energy above GaN edge: 0.463 eV
Mean electron depth in channel: 2.25 nm
Channel capacitance: 4.16 uF/cm2
Control without traps, real channel: 1.187e+12 cm^-2 V^-1
Control with traps, real channel: 3.825e+11 cm^-2 V^-1
Reduction factor, real channel: 0.3223
\end{verbatim}
